# Multilevel summation of Coulomb energies and forces with B-spline interpolation: verification in Python

```python
"""Multilevel summation (MSM) of 1/r with B-spline interpolation.
Tests: kernel splitting and smoothness, inverse filter, two-scale relation,
Peano and Lebesgue constants, exact nesting, error bound, sharp asymptotics,
force = -grad E, stencil decay; example: 512-ion rock-salt cube vs direct sum."""
import numpy as np
import sympy as sp
from math import comb, factorial, floor, ceil, pi
from functools import lru_cache
from scipy import constants as sc
from scipy.interpolate import BSpline, make_interp_spline
from scipy.signal import fftconvolve

KE = sc.e / (4 * pi * sc.epsilon_0) * 1e10      # eV * Angstrom
ORDERS, KW, KL, PAD = (4, 6), 70, 60, 48
TAYLOR = {p: [float(sp.binomial(sp.Rational(-1, 2), k)) for k in range(p)] for p in ORDERS}

def gam(s, p):
    """gamma as a function of s = rho^2"""
    s = np.asarray(s, float)
    return np.where(s < 1, np.polyval(TAYLOR[p][::-1], s - 1), 1 / np.sqrt(np.maximum(s, 1)))

def dgam(s, p):
    s = np.asarray(s, float)
    return np.where(s < 1, np.polyval(np.polyder(TAYLOR[p][::-1]), s - 1),
                    -0.5 * np.maximum(s, 1) ** -1.5)

def bspl(x, p):
    y = -np.abs(np.asarray(x, float))
    return sum((-1) ** k * comb(p, k) * np.maximum(y + p / 2 - k, 0) ** (p - 1)
               for k in range(p + 1)) / factorial(p - 1)

def dbspl(x, p):
    return bspl(x + 0.5, p - 1) - bspl(x - 0.5, p - 1)

OM, OM2, RHO = {}, {}, {}
for p in ORDERS:                                 # inverse filter by residues
    P = bspl(np.arange(-(p // 2 - 1), p // 2), p)
    z = np.roots(P).real
    z = z[np.abs(z) < 1]
    k = np.abs(np.arange(-KW, KW + 1))
    OM[p] = sum(zi ** (k + p // 2 - 2) / np.polyval(np.polyder(P), zi) for zi in z)
    OM2[p] = np.convolve(OM[p], OM[p])
    RHO[p] = np.abs(z).max()
JS = np.arange(-KL, KL + 1)

def cardinal(t, p, deriv=False):
    """L(t - j) for j in JS, 0 <= t < 1"""
    f = dbspl if deriv else bspl
    return sum(f(t - u, p) * OM[p][KW + u - JS] for u in range(1 - p // 2, p // 2 + 1))

def pair_interp(r, rp, kern, h, p, dx=False):
    """interpolant of kern(|r-r'|^2) from cardinal functions, no grid hierarchy"""
    W, D = [], []
    for ax in range(3):
        i, ip = floor(r[ax] / h), floor(rp[ax] / h)
        A = cardinal(r[ax] / h - i, p, dx and ax == 0)
        B = cardinal(rp[ax] / h - ip, p)
        W.append(np.convolve(A, B[::-1])[2 * KL - PAD:2 * KL + PAD + 1])
        D.append((h * (i - ip + np.arange(-PAD, PAD + 1))) ** 2)
    val = kern(D[0][:, None, None] + D[1][None, :, None] + D[2][None, None, :])
    return W[0] @ (val @ W[2]) @ W[1] / (h if dx else 1)

def level_kernel(l, L, a, p):
    al = a * 2 ** (l - 1)
    if l == L:
        return lambda r2: gam(r2 / al ** 2, p) / al
    return lambda r2: gam(r2 / al ** 2, p) / al - gam(r2 / (4 * al ** 2), p) / (2 * al)

def apply3(M, X):
    for _ in range(3):
        X = np.tensordot(X, M, (0, 1))
    return X

@lru_cache(None)
def stencil(top, ratio, p, n):
    """G in units of 1/a_l for offsets -(n-1)..(n-1)"""
    d, j = np.arange(n)[:, None], np.arange(n + PAD)[None, :]
    A = OM2[p][2 * KW + d - j] + (j > 0) * OM2[p][2 * KW + d + j]
    j2 = (np.arange(n + PAD) / ratio) ** 2
    s = j2[:, None, None] + j2[None, :, None] + j2[None, None, :]
    G = apply3(A, gam(s, p) - (0 if top else 0.5 * gam(s / 4, p)))
    idx = np.abs(np.arange(1 - n, n))
    return G[np.ix_(idx, idx, idx)]

def grids(pos, h, p, L):
    g = [(floor(pos.min() / h) - p // 2 + 1, floor(pos.max() / h) + p // 2)]
    for _ in range(L - 1):
        g.append((ceil((g[-1][0] - p // 2) / 2), floor((g[-1][1] + p // 2) / 2)))
    return [np.arange(lo, hi + 1) for lo, hi in g]

def two_scale(k, p):
    return 2.0 ** (1 - p) * comb(p, p // 2 + k) if abs(k) <= p // 2 else 0.0

def msm_grid(pos, q, a, h, p, L, mu=None):
    """smooth potential u(r_i) and its gradient by the V-cycle"""
    g = grids(pos, h, p, L)
    X = pos[:, :, None] / h - g[0]
    F, dF = bspl(X, p), dbspl(X, p) / h
    outer = lambda y, zz: y[:, :, None] * zz[:, None, :]
    T = outer(F[:, 1], F[:, 2])
    Q = [np.tensordot(q[:, None] * F[:, 0], T, (0, 0))]
    R = [np.array([[two_scale(int(n - 2 * m), p) for n in g[l]] for m in g[l + 1]])
         for l in range(L - 1)]
    for l in range(L - 1):
        Q.append(apply3(R[l], Q[l]))
    e = None
    for l in range(L - 1, -1, -1):
        n = len(g[l])
        G = stencil(l == L - 1, a / h, p, n) / (a * 2 ** l)
        if mu is not None and l < L - 1:
            keep = 1.0 * (np.abs(np.arange(1 - n, n)) <= 2 * a / h + mu)
            G = G * keep[:, None, None] * keep[None, :, None] * keep[None, None, :]
        el = fftconvolve(Q[l], G, mode="same")
        e = el if e is None else el + apply3(R[l].T, e)
    V = np.tensordot(F[:, 0], e, (1, 0))
    grad = [(np.tensordot(dF[:, 0], e, (1, 0)) * T).sum((1, 2)),
            (V * outer(dF[:, 1], F[:, 2])).sum((1, 2)),
            (V * outer(F[:, 1], dF[:, 2])).sum((1, 2))]
    return (V * T).sum((1, 2)), np.array(grad).T

def separations(pos):
    d = pos[:, None, :] - pos[None, :, :]
    r2 = (d ** 2).sum(-1)
    np.fill_diagonal(r2, 1e30)
    return d, r2

def msm(pos, q, a, h, p, L, mu=None):
    d, r2 = separations(pos)
    s, near = np.minimum(r2 / a ** 2, 1), r2 < a ** 2
    g0 = near * (r2 ** -0.5 - gam(s, p) / a)
    g0p = near * (-r2 ** -1.5 - 2 * dgam(s, p) / a ** 3)      # g0'(r)/r
    u, du = msm_grid(pos, q, a, h, p, L, mu)
    pot = g0 @ q + u - q * gam(0.0, p) / a
    frc = -q[:, None] * (np.einsum("ij,ijk->ik", g0p * q, d) + du)
    return KE * 0.5 * q @ pot, KE * pot, KE * frc

print(f"k = e^2/(4 pi eps0) = {KE:.6f} eV*Angstrom")
xs, ts = sp.symbols("x t")
BOUND = {}
gx, gw = np.polynomial.legendre.leggauss(8)
for p in ORDERS:
    poly = sum(sp.binomial(sp.Rational(-1, 2), k) * (xs ** 2 + ts - 1) ** k for k in range(p))
    for m in range(p):                            # C^(p-1) match at rho = 1
        assert sp.diff(poly.subs(ts, 0) - 1 / xs, xs, m).subs(xs, 1) == 0
    r = np.linspace(0.05, 40, 900)                # telescoping and supports
    tot = 1 / r - gam(r ** 2 / 9, p) / 3 + sum(level_kernel(l, 4, 3.0, p)(r ** 2) for l in range(1, 5))
    assert np.abs(tot * r - 1).max() < 1e-12
    assert np.abs(level_kernel(2, 4, 3.0, p)(r[r >= 12] ** 2)).max() < 1e-15
    x = np.linspace(-p + 0.01, p - 0.01, 301)     # B-spline and two-scale relation
    ref = BSpline.basis_element(np.arange(p + 1) - p / 2)(x / 2)
    assert np.abs(bspl(x / 2, p) - ref).max() < 1e-13
    assert np.abs(sum(two_scale(k, p) * bspl(x - k, p) for k in range(-p, p + 1)) - ref).max() < 1e-13
    bhat = np.fft.fft(bspl(np.fft.fftfreq(256, 1 / 256), p)).real
    assert np.abs(np.fft.ifft(1 / bhat).real[:30] - OM[p][KW:KW + 30]).max() < 1e-12
    assert np.abs(cardinal(0.0, p) - (JS == 0)).max() < 1e-13
    # Peano kernel L1 norm by quadrature versus Euler spline series
    kk = 2 * np.arange(20000) + 1.0
    for t in (0.1, 0.3, 0.5):
        edges = np.sort(np.append(np.arange(-40, 42), t))
        half = np.diff(edges)[:, None] / 2
        s = (edges[:-1, None] + half * (gx + 1)).ravel()
        sg = np.where(s > t, 1.0, -1.0)[:, None]
        K = -(np.maximum(sg * (JS - s[:, None]), 0) ** (p - 1)) @ cardinal(t, p) / factorial(p - 1)
        Cp = (half * gw).ravel() @ np.abs(K)
        euler = 4 / pi ** (p + 1) * np.sum(np.sin(kk * pi * t) / kk ** (p + 1))
        assert abs(Cp / euler - 1) < 1e-9
    lam = max(np.abs(cardinal(t, p)).sum() for t in np.arange(40) / 40)
    j = np.arange(-60, 62)
    data = np.where(j <= 0, (-1.0) ** j, -(-1.0) ** j)
    assert abs(lam - make_interp_spline(j, data, k=p - 1)(0.5)) < 1e-9
    Dp = sp.lambdify((xs, ts), sp.diff(sp.expand(poly), xs, p))
    rr, th = np.meshgrid(np.linspace(0, 1, 401), np.linspace(0, pi / 2, 201))
    Mp = max(np.abs(Dp(rr * np.cos(th), (rr * np.sin(th)) ** 2)).max(), factorial(p))
    Sp = sum(lam ** k for k in range(6))
    BOUND[p] = 2 * (1 + 2.0 ** (-p - 1)) * Sp * Cp * Mp
    bern = (sp.bernoulli(p, ts) - sp.bernoulli(p, 0)) / sp.factorial(p)
    eh = float(bern.subs(ts, sp.Rational(1, 2)))
    deq = float(sp.diff(bern, ts).subs(ts, sp.Rational(1, 4)))
    print(f"p={p}: Taylor coeffs {TAYLOR[p]}, gamma(0) = {float(gam(0.0, p)):.6f}")
    print(f"p={p}: J = {[two_scale(k, p) for k in range(p // 2 + 1)]}, rho = {RHO[p]:.6f}")
    print(f"p={p}: omega_0..2 = {np.round(OM[p][KW:KW + 3], 6)}, (w*w)_0..2 = {np.round(OM2[p][2 * KW:2 * KW + 3], 5)}")
    print(f"p={p}: C = {Cp:.6e} (1/C = {1 / Cp:.3f}), Lambda = {lam:.5f}, S = {Sp:.3f}, M = {Mp:.2f}")
    print(f"p={p}: bound prefactor = {BOUND[p]:.2f}, e(1/2) = {eh:.5e}, e'(1/4) = {deq:.5e}")
    dev = []
    for a in (16.0, 32.0):                        # sharp asymptotics, h = 1
        kern = level_kernel(1, 1, a, p)
        rp = (0.5, 0.5, 0.5)
        err = float(kern(a * a / 16)) - pair_interp((0.5, 0.5 + a / 4, 0.5), rp, kern, 1.0, p)
        pred = 2 * eh * (2 * Dp(0.0, 1 / 16) + Dp(0.25, 0.0)) / a ** (p + 1)
        exact = 2 * (-0.25) / a ** 3 * float(dgam(1 / 16 + 1 / (16 * a * a), p))
        ferr = exact - pair_interp((0.25, 0.5 + a / 4, 0.5), rp, kern, 1.0, p, dx=True)
        fpred = deq * Dp(-0.25 / a, 1 / 16) / a ** (p + 1)
        dev.append((abs(err / pred - 1), abs(ferr / fpred - 1)))
        print(f"p={p} a/h={a:.0f}: err {err:.4e}, pred {pred:.4e} (1/h); grad err {ferr:.4e}, pred {fpred:.4e} (1/h^2)")
    assert dev[1][0] < 0.03 and 3 < dev[0][0] / dev[1][0] < 5      # correction O((h/a)^2)
    assert dev[1][1] < 0.06 and dev[0][1] / dev[1][1] > 2.5

# exact double-root recurrence of the p = 4 stencil beyond the support 2a/h = 8
ax = stencil(False, 4.0, 4, 14)[13:, 13, 13]
assert abs(ax[11] + 2 * RHO[4] * ax[10] + RHO[4] ** 2 * ax[9]) < 1e-7 * abs(ax[9])
print("p=4 a/h=4: G(d,0,0)*a, d=0,8,9,10,11:", " ".join(f"{ax[i]:.3e}" for i in (0, 8, 9, 10, 11)))

# worked example
a0, h, L = 5.64, 2.0, 3
ijk = np.indices((8, 8, 8)).reshape(3, -1).T
q = (-1.0) ** ijk.sum(1)
pos = ijk * a0 / 2 + np.random.default_rng(1).uniform(-0.15, 0.15, ijk.shape)
N = len(q)
d, r2 = separations(pos)
pot0 = KE * r2 ** -0.5 @ q
E0 = 0.5 * q @ pot0
F0 = KE * q[:, None] * np.einsum("ij,ijk->ik", r2 ** -1.5 * q, d)
rms = lambda v: np.sqrt((v ** 2).sum() / N)
print(f"N = {N}, a0 = {a0} A, displacement 0.15 A, h = {h} A, L = {L}, density = {8 / a0 ** 3:.5f} 1/A^3")
print(f"direct: E = {E0:.5f} eV, E/N = {E0 / N:.6f} eV, rms pot = {rms(pot0):.4f} V, rms F = {rms(F0):.4f} eV/A")
for p in ORDERS:
    print(f"p={p}: grid points per axis by level {[len(g) for g in grids(pos, h, p, L)]}")
    unit = 1.0 * (np.arange(N) == 0)              # nesting is exact
    u, _ = msm_grid(pos, unit, 8.0, h, p, L)
    lev = [pair_interp(pos[83], pos[0], level_kernel(l, L, 8.0, p), h * 2 ** (l - 1), p) for l in (1, 2, 3)]
    assert abs(u[83] - sum(lev)) < 1e-11
    dbl = pair_interp(2 * pos[83], 2 * pos[0], level_kernel(2, L, 8.0, p), 2 * h, p)
    assert abs(dbl - lev[0] / 2) < 1e-12
    print(f"p={p} a=8 A: pair r = {np.sqrt(r2[83, 0]):.4f} A, levels {np.round(lev, 6)} 1/A, V-cycle {u[83]:.6f} 1/A")
    ferrs = []
    for a in (6.0, 8.0, 12.0):
        E, pot, F = msm(pos, q, a, h, p, L)
        worst = 0.0
        for src in (0, 146, 219, 365):
            u, _ = msm_grid(pos, 1.0 * (np.arange(N) == src), a, h, p, L)
            worst = max(worst, np.abs(u - gam(((pos - pos[src]) ** 2).sum(1) / a ** 2, p) / a).max())
        eps = BOUND[p] * (h / a) ** p / a
        assert worst < eps and abs(E - E0) < 0.5 * N ** 2 * KE * eps
        ferrs.append(rms(F - F0))
        print(f"p={p} a={a:.0f} A: dE/N {(E - E0) / N:.3e} eV, rms dpot {rms(pot - pot0):.3e} V, rms dF {ferrs[-1]:.3e} eV/A")
        print(f"    max pair err {worst:.3e} 1/A, bound {eps:.3e} 1/A, ratio {eps / worst:.1f}")
    assert ferrs[0] > ferrs[1] > ferrs[2]
    print(f"p={p}: rms dF ~ a^-s between a=6 and 12 A, s = {np.log2(ferrs[0] / ferrs[2]):.2f}")

E, pot, F = msm(pos, q, 8.0, h, 4, L)              # force is minus the gradient of E
step = np.zeros_like(pos)
step[219, 0] = 1e-4
fd = -(msm(pos + step, q, 8.0, h, 4, L)[0] - msm(pos - step, q, 8.0, h, 4, L)[0]) / 2e-4
assert abs(fd - F[219, 0]) < 1e-6
print(f"p=4 a=8 A: E = {E:.5f} eV, Fx(219) = {F[219, 0]:.6f}, fin. diff. {fd:.6f}, direct {F0[219, 0]:.6f} eV/A")
print(f"p=4 a=8 A: |sum of forces| = {np.linalg.norm(F.sum(0)):.3e} eV/A")
chg = []
for mu in range(4):
    chg.append(rms(msm(pos, q, 8.0, h, 4, L, mu)[1] - pot))
    print(f"p=4 a=8 A mu={mu}: rms pot change {chg[-1]:.3e} V, stencil points {(17 + 2 * mu) ** 3}")
assert chg[3] < 0.3 * chg[0]
for a in (6.0, 8.0, 12.0):
    print(f"a={a:.0f} A: neighbours per ion, cluster {(r2 < a * a).sum() / N:.1f}, bulk {4 * pi / 3 * a ** 3 * 8 / a0 ** 3:.1f}")
print("ALL CHECKS PASSED")
```

Output:

```
k = e^2/(4 pi eps0) = 14.399645 eV*Angstrom
p=4: Taylor coeffs [1.0, -0.5, 0.375, -0.3125], gamma(0) = 2.187500
p=4: J = [0.75, 0.5, 0.125], rho = 0.267949
p=4: omega_0..2 = [ 1.732051 -0.464102  0.124356], (w*w)_0..2 = [ 3.4641  -1.73205  0.67949]
p=4: C = 1.302083e-02 (1/C = 76.800), Lambda = 1.54904, S = 23.342, M = 81.00
p=4: bound prefactor = 50.78, e(1/2) = 2.60417e-03, e'(1/4) = 7.81250e-03
p=4 a/h=16: err 4.2377e-07, pred 4.2049e-07 (1/h); grad err 2.2626e-07, pred 2.2401e-07 (1/h^2)
p=4 a/h=32: err 1.3166e-08, pred 1.3140e-08 (1/h); grad err 7.0227e-09, pred 7.0051e-09 (1/h^2)
p=6: Taylor coeffs [1.0, -0.5, 0.375, -0.3125, 0.2734375, -0.24609375], gamma(0) = 2.707031
p=6: J = [0.625, 0.46875, 0.1875, 0.03125], rho = 0.430575
p=6: omega_0..2 = [ 2.842171 -1.321729  0.573326], (w*w)_0..2 = [12.37912 -9.37652  5.80875]
p=6: C = 1.323785e-03 (1/C = 755.410), Lambda = 1.81618, S = 42.746, M = 9675.00
p=6: bound prefactor = 1103.51, e(1/2) = -6.51042e-05, e'(1/4) = -2.03451e-04
p=6 a/h=16: err 3.0943e-09, pred 2.9472e-09 (1/h); grad err 1.9978e-09, pred 1.9051e-09 (1/h^2)
p=6 a/h=32: err 2.3316e-11, pred 2.3025e-11 (1/h); grad err 1.5094e-11, pred 1.4915e-11 (1/h^2)
p=4 a/h=4: G(d,0,0)*a, d=0,8,9,10,11: 1.369e+00 2.893e-04 -1.116e-04 3.901e-05 -1.289e-05
N = 512, a0 = 5.64 A, displacement 0.15 A, h = 2.0 A, L = 3, density = 0.04459 1/A^3
direct: E = -2213.47317 eV, E/N = -4.323190 eV, rms pot = 8.6643 V, rms F = 0.6417 eV/A
p=4: grid points per axis by level [14, 9, 7]
p=4 a=8 A: pair r = 10.4814 A, levels [0.0038   0.030109 0.06147 ] 1/A, V-cycle 0.095379 1/A
p=4 a=6 A: dE/N -1.755e-02 eV, rms dpot 3.950e-02 V, rms dF 1.652e-02 eV/A
    max pair err 1.288e-03 1/A, bound 1.045e-01 1/A, ratio 81.1
p=4 a=8 A: dE/N 3.979e-03 eV, rms dpot 8.920e-03 V, rms dF 3.758e-03 eV/A
    max pair err 3.173e-04 1/A, bound 2.479e-02 1/A, ratio 78.1
p=4 a=12 A: dE/N 3.181e-04 eV, rms dpot 8.302e-04 V, rms dF 1.086e-03 eV/A
    max pair err 3.628e-05 1/A, bound 3.265e-03 1/A, ratio 90.0
p=4: rms dF ~ a^-s between a=6 and 12 A, s = 3.93
p=6: grid points per axis by level [16, 11, 9]
p=6 a=8 A: pair r = 10.4814 A, levels [0.001049 0.023086 0.071271] 1/A, V-cycle 0.095406 1/A
p=6 a=6 A: dE/N 9.541e-03 eV, rms dpot 1.993e-02 V, rms dF 8.071e-03 eV/A
    max pair err 9.899e-04 1/A, bound 2.523e-01 1/A, ratio 254.9
p=6 a=8 A: dE/N -1.906e-04 eV, rms dpot 7.925e-04 V, rms dF 1.290e-03 eV/A
    max pair err 8.718e-05 1/A, bound 3.368e-02 1/A, ratio 386.3
p=6 a=12 A: dE/N -4.072e-05 eV, rms dpot 9.871e-05 V, rms dF 1.000e-04 eV/A
    max pair err 5.186e-06 1/A, bound 1.971e-03 1/A, ratio 380.1
p=6: rms dF ~ a^-s between a=6 and 12 A, s = 6.33
p=4 a=8 A: E = -2211.43570 eV, Fx(219) = -0.066745, fin. diff. -0.066745, direct -0.067201 eV/A
p=4 a=8 A: |sum of forces| = 3.889e-02 eV/A
p=4 a=8 A mu=0: rms pot change 2.313e-05 V, stencil points 4913
p=4 a=8 A mu=1: rms pot change 6.123e-06 V, stencil points 6859
p=4 a=8 A mu=2: rms pot change 1.013e-06 V, stencil points 9261
p=4 a=8 A mu=3: rms pot change 4.495e-08 V, stencil points 12167
a=6 A: neighbours per ion, cluster 24.4, bulk 40.3
a=8 A: neighbours per ion, cluster 57.6, bulk 95.6
a=12 A: neighbours per ion, cluster 165.4, bulk 322.8
ALL CHECKS PASSED
```
